# Captured Electron Density That Offsets a Stacking-Fault Energy in 4H-SiC

A stacking fault in 4H-SiC that costs \(\gamma=14.7\ \mathrm{mJ/m^2}\) is paid for, in the simplest energy balance, by a captured electron sheet density

\[
n_0=\frac{\gamma}{\Delta}\approx 4.6\times10^{13}\ \mathrm{cm^{-2}},\qquad \Delta=0.2\ \mathrm{eV}.
\]

Here \(\Delta\) is the energy gained per captured electron, taken to be the same for every electron. The estimate leaves out electrostatics, band filling, exchange and entropy. It sets a scale for the charge involved. Whether a fault can actually collect that charge at a profit is a separate question, and the answer depends on the neglected terms.

## The estimate

Let \(n\) be the number of captured electrons per area. Creating the fault costs \(\gamma\), and filling it returns \(n\Delta\), so the energy change per area is

\[
u(n)=\gamma-n\Delta .
\]

It is positive for small \(n\) and vanishes at \(n_0=\gamma/\Delta\). With \(\Delta=3.2044\times10^{-20}\ \mathrm{J}\),

\[
n_0=\frac{0.0147\ \mathrm{J/m^2}}{3.2044\times10^{-20}\ \mathrm{J}}
=4.59\times10^{17}\ \mathrm{m^{-2}}=4.59\times10^{13}\ \mathrm{cm^{-2}} .
\]

The same balance can be read per lattice site. With the lattice constant set to \(a=0.308\ \mathrm{nm}\) as an input, a basal layer has one site per area \(\sqrt3a^2/2=0.0822\ \mathrm{nm^2}\). The fault then costs 7.54 meV per site. Dividing by 200 meV gives 0.038 electrons per site, or about one electron for every 27 sites. A small energy per site therefore needs few electrons per site, yet this is a large density for a semiconductor sheet.

## Band filling

The captured electrons move freely in the fault plane, and the Pauli principle forces them into states of increasing kinetic energy. From here on, \(\Delta\) is the gain for an electron placed at the bottom of the fault band.

The conduction band of 4H-SiC has three equivalent valleys. Take parabolic bands with in-plane masses \(m_1,m_2\):

\[
E=\frac{\hbar^2k_1^2}{2m_1}+\frac{\hbar^2k_2^2}{2m_2}.
\]

States below \(E\) fill an ellipse with semi-axes \(\sqrt{2m_1E}/\hbar\) and \(\sqrt{2m_2E}/\hbar\), whose area is \(2\pi E\sqrt{m_1m_2}/\hbar^2\). Multiplying by \(2/(2\pi)^2\) for spin and the density of \(k\)-points, then by three valleys, gives the number of states per area below \(E\). Its derivative is the constant density of states

\[
D=\frac{3\sqrt{m_1m_2}}{\pi\hbar^2}.
\]

At zero temperature \(n=DE_F\), where \(E_F\) is measured from the band bottom. The kinetic energy per area is

\[
\int_0^{E_F}DE\,dE=\frac{DE_F^2}{2}=\frac{n^2}{2D}.
\]

The balance becomes \(n\Delta-n^2/(2D)=\gamma\). Multiplying by \(2D\) and collecting terms,

\[
n^2-2D\Delta\,n+2D\gamma=0 .
\]

The smaller root is where the balance is first met as electrons are added:

\[
n=D\Delta\left[1-\sqrt{1-\frac{2\gamma}{D\Delta^2}}\right].
\]

It is real if \(D\Delta^2/2\ge\gamma\). The left side is the largest gain available, reached at \(n=D\Delta\), where the last electron gains nothing.

For small \(x=2\gamma/(D\Delta^2)\), the expansion \(1-\sqrt{1-x}\approx x/2+x^2/8\) gives

\[
n\approx n_0\left(1+\frac{n_0}{2D\Delta}\right).
\]

This recovers the estimate when the mean kinetic energy \(n_0/(2D)\) is small compared with \(\Delta\).

With rough typical masses of 0.57 and 0.28 \(m_0\), \(D=5.0\times10^{14}\ \mathrm{eV^{-1}cm^{-2}}\). At \(n_0\) the mean kinetic energy is 0.046 eV, so the first correction is \(0.046/0.2\), or 23%. The full root is larger, \(7.1\times10^{13}\ \mathrm{cm^{-2}}\), which is 55% above \(n_0\). The expansion is poor because the largest gain, 16.0 mJ/m², barely exceeds \(\gamma\), so \(x=14.7/16.0\approx0.92\) is not small. At fixed \(\gamma\) and \(D\), the balance disappears when \(\Delta\) falls below \(\sqrt{2\gamma/D}\approx0.19\ \mathrm{eV}\). The masses used are bulk 4H values, and the fault band need not share them: 0.58 and 0.31 \(m_0\) raise the largest gain to 17.0 mJ/m², while 3C-SiC masses projected on the fault plane, about 0.53 and 0.25 \(m_0\), lower it to 14.5 mJ/m² and remove the root. With inputs this rough, the model does not settle whether band filling alone leaves a balance in the real material.

## Exchange has the opposite sign

Electrons of the same spin and valley avoid one another, which lowers their Coulomb energy. To size this, take a strictly two-dimensional layer with six equally filled spin-valley components and circular Fermi lines. Each component has density \(n/6=k_F^2/(4\pi)\), hence \(k_F=\sqrt{2\pi n/3}\). Its one-particle density matrix is

\[
\rho(r)=\frac1{2\pi}\int_0^{k_F}kJ_0(kr)\,dk=\frac{k_FJ_1(k_Fr)}{2\pi r}.
\]

The exchange energy per electron, with permittivity \(\varepsilon\), is

\[
\epsilon_x=-\frac12\int\frac{\rho(r)^2}{\rho(0)}\frac{e^2}{4\pi\varepsilon r}\,d^2r
=-\frac{e^2k_F}{4\pi\varepsilon}\int_0^\infty\frac{J_1(x)^2}{x^2}\,dx ,
\]

using \(\rho(0)=k_F^2/(4\pi)\), \(d^2r=2\pi r\,dr\) and \(x=k_Fr\). For the remaining integral, write

\[
\frac{J_1(x)}{x}=\frac1\pi\int_{-1}^{1}\sqrt{1-t^2}\,e^{ixt}\,dt .
\]

Parseval's theorem gives \(2\pi\cdot\pi^{-2}\int_{-1}^1(1-t^2)\,dt=8/(3\pi)\) over the whole line, and half of that over positive \(x\). Thus

\[
\epsilon_x=-\frac{4}{3\pi}\,\frac{e^2k_F}{4\pi\varepsilon}.
\]

At \(n_0\), with relative permittivity 9.7, \(k_F=0.98\ \mathrm{nm^{-1}}\) and \(\epsilon_x=-0.062\ \mathrm{eV}\). This is comparable with the filling cost of 0.046 eV and has the opposite sign. The number is not a complete correction: finite thickness weakens it, exchange in the initial state must be subtracted, and correlation is missing. Until these terms are included, the sign of the total correction is open, so \(n_0\) cannot be called a strict lower bound.

## Where is the neutralising charge?

A bare sheet of charge \(-en\), with its compensating charge shared equally between the two sides, produces a field of magnitude \(F=en/(2\varepsilon)\) next to it. At \(n_0\) this is 4.3 MV/cm, against a rough breakdown field of 3 MV/cm. The field points along the c axis, where the relative permittivity is nearer 10.3 than 9.7; that value gives 4.0 MV/cm and lengthens the two limiting distances below by 6%. Breakdown also depends on how far the field extends, so this comparison is a warning about scale and does not predict breakdown.

Suppose the neutralising charge lies on two planes at distance \(d\) on either side. The field fills a total thickness \(2d\), and its energy per area is

\[
\frac{\varepsilon F^2}{2}\,2d=\frac{e^2n^2d}{4\varepsilon}.
\]

At \(n_0\) it equals the whole gain \(n_0\Delta\) when

\[
d_c=\frac{4\varepsilon\Delta}{e^2n_0}=0.93\ \mathrm{nm}.
\]

Paying for the fault as well is harder. The net gain \(n\Delta-e^2dn^2/(4\varepsilon)\) has its maximum at \(n=2\varepsilon\Delta/(e^2d)\), where it equals \(\varepsilon\Delta^2/(e^2d)\). This reaches \(\gamma\) if

\[
d\le\frac{\varepsilon\Delta^2}{e^2\gamma}=\frac{d_c}{4}=0.23\ \mathrm{nm},
\]

where \(\gamma=n_0\Delta\) was used. At the limiting distance the required density is \(2n_0\).

Compare this with the size of the bound state. Outside a narrow well, an amplitude \(e^{-|z|/\ell}\) with binding energy \(\Delta\) satisfies \(\hbar^2/(2m_z\ell^2)=\Delta\), so \(\ell=\hbar/\sqrt{2m_z\Delta}\). For \(m_z=0.31\,m_0\), \(\ell=0.78\ \mathrm{nm}\). The density falls as \(e^{-2|z|/\ell}\), so the mean distance from the fault is \(\ell/2=0.39\ \mathrm{nm}\). The permitted separation is smaller than this spread, so a sharp electron sheet is no longer a quantitative model. Keeping the positive planes but spreading the electrons over this profile moves the limit from 0.23 to about 0.69 nm. What survives is the condition on the estimate: the positive charge must lie within less than a nanometre of the fault, on the scale of the electron cloud itself.

## Fixed donors

Uniform doping at the levels considered here does not meet that condition. If the electrons come from donors of density \(N_D\), each side is depleted over \(w=n/(2N_D)\). At distance \(z\) from the fault the field is \(F(z)=eN_D(w-z)/\varepsilon\), and the field energy per area is

\[
2\cdot\frac{\varepsilon}{2}\int_0^wF^2\,dz
=\frac{e^2N_D^2w^3}{3\varepsilon}
=\frac{e^2n^3}{24\varepsilon N_D}.
\]

Maximising \(n\Delta-e^2n^3/(24\varepsilon N_D)\) gives \(\Delta=e^2n^2/(8\varepsilon N_D)\), so

\[
n_D=\sqrt{\frac{8\varepsilon N_D\Delta}{e^2}} .
\]

At this density the field energy is \(n_D\Delta/3\), leaving a net gain of \(2n_D\Delta/3\).

For \(N_D=10^{19}\ \mathrm{cm^{-3}}\), \(n_D=9.3\times10^{12}\ \mathrm{cm^{-2}}\) and the gain is 1.98 mJ/m², about 13% of the fault energy. The depleted width, 4.6 nm per side, equals the mean donor spacing \(N_D^{-1/3}\), so a uniform background is only a rough picture, and donor binding is ignored: isolated levels near 0.06 and 0.13 eV below the band edge would lower the gain to about 1.1 mJ/m² at 300 K. The gain scales as \(N_D^{1/2}\Delta^{3/2}\), so the shortfall is not general: the formula reaches \(\gamma\) near \(5.5\times10^{20}\ \mathrm{cm^{-3}}\) for \(\Delta=0.2\ \mathrm{eV}\), and gives 14.5 mJ/m² at \(2\times10^{19}\ \mathrm{cm^{-3}}\) for a well with \(\Delta=0.6\ \mathrm{eV}\). Forcing \(n_0\) into the sheet would deplete 23 nm on each side and bend the bands by \(en_0^2/(8\varepsilon N_D)=4.9\ \mathrm{V}\), although only 0.2 eV is gained per electron. This exceeds the band gap of about 3.26 eV, so the depletion formula has already failed at that density and the figure shows only the scale of the mismatch.

## A dilute reservoir at room temperature

Suppose now that 0.2 eV is measured from the bulk conduction-band edge. Electrons in a dilute reservoir have a Fermi level below that edge. For density \(n_b\) and Boltzmann statistics, \(n_b=N_ce^{-s/kT}\), where \(s\) is the depth of the Fermi level. Three Gaussian momentum integrals, two spins and three valleys give

\[
N_c=6\prod_{i=1,2,z}\sqrt{\frac{m_ikT}{2\pi\hbar^2}},\qquad s=kT\ln\frac{N_c}{n_b}.
\]

At 300 K, \(N_c=1.7\times10^{19}\ \mathrm{cm^{-3}}\). For \(n_b=10^{17}\ \mathrm{cm^{-3}}\), \(s=0.132\ \mathrm{eV}\), so the Fermi level is \(\mu=\Delta-s=0.068\ \mathrm{eV}\) above the fault-band bottom.

Each state of energy \(E\) in contact with the reservoir lowers the free energy by \(kT\ln(1+e^{(\mu-E)/kT})\). The total per area is

\[
g=D\,kT\int_0^\infty\ln\!\left(1+e^{(\mu-E)/kT}\right)dE ,
\]

which tends to \(D\mu^2/2\) at low temperature for fixed \(\mu>0\). Here \(g=2.7\ \mathrm{mJ/m^2}\), about 18% of \(\gamma\), with electrostatics and exchange left out. Exchange in a thin layer would raise it by an amount comparable with \(g\) itself, even at unchanged density. Electrostatics matters more: if fixed donors at \(10^{17}\ \mathrm{cm^{-3}}\) supply the electrons, the formula of the previous section gives 0.2 mJ/m², and solving Poisson's equation together with band filling at 300 K gives about 0.13 mJ/m², under 1% of \(\gamma\), at a density near \(7\times10^{11}\ \mathrm{cm^{-2}}\). With free neutralisation the equilibrium density, \(\partial g/\partial\mu=D\,kT\ln(1+e^{\mu/kT})\), is \(3.5\times10^{13}\ \mathrm{cm^{-2}}\). A density close to \(n_0\) therefore does not by itself mean that the fault has been paid for.

## Comparison with the real case

| Treatment, each taken separately | Largest gain (mJ/m²) | Offsets 14.7 mJ/m²? |
|---|---:|---|
| Fixed 0.2 eV per electron | no limit in model | yes, at \(4.6\times10^{13}\ \mathrm{cm^{-2}}\) |
| Band filling, zero temperature | 16.0 | barely, at \(7.1\times10^{13}\ \mathrm{cm^{-2}}\); depends on the rough inputs |
| Fixed donors, \(10^{19}\ \mathrm{cm^{-3}}\) | 1.98 | no |
| Reservoir \(10^{17}\ \mathrm{cm^{-3}}\), 300 K, free neutralisation | 2.7 | no |

Stacking faults are known to expand in 4H-SiC bipolar devices under forward bias, which degrades conduction. The masses, permittivity and energies used here are rough values for that material. A donor density of \(10^{19}\ \mathrm{cm^{-3}}\) represents heavy doping and is far above that of a typical voltage-blocking layer; since \(n_D\propto\sqrt{N_D}\), lighter doping reduces the donor-supplied gain further. Real devices break the assumption of a fixed gain with free neutralisation, and in the two cases above, both of which leave out exchange, the calculated gain is only 13% and 18% of what is needed; the second figure still assumes free neutralisation and drops below 1% when fixed donors supply the charge. Under forward bias, injected holes can screen the sheet, and electron-hole recombination supplies energy that an equilibrium balance does not contain. Neither is modelled here, nor is polarisation charge at the fault, so the table does not predict whether a fault in a working device grows. The numerical output lists the values behind these comparisons.

## Computed values

```
Fault energy: 14.7 mJ/m^2
Gain per electron: 0.200 eV
Gain per electron: 3.2044e-20 J
Bare density n0: 4.5875e+17 m^-2
Bare density n0: 4.588e+13 cm^-2
Electrons counted on 100 nm square: 4588
Lattice constant: 0.308 nm
Area per site: 0.0822 nm^2
Fault energy per site: 7.54 meV
Electrons per site at n0: 0.0377
In-plane masses: 0.57, 0.28 m0
Mass along c: 0.31 m0
Number of valleys: 3
2D density of states: 5.007e+14 eV^-1 cm^-2
Fermi energy at n0: 0.0916 eV
Mean kinetic energy at n0: 0.0458 eV
Largest gain with filling: 16.04 mJ/m^2
Density with filling: 7.116e+13 cm^-2
Same from box states: 7.116e+13 cm^-2
Fermi wave number at n0: 0.980 nm^-1
Thin-layer exchange: -0.0618 eV per electron
Relative permittivity: 9.7
Field beside bare sheet: 4.28 MV/cm
Rough breakdown field: 3.0 MV/cm
Field / breakdown field: 1.43
Cost for planes at 1 nm: 0.214 eV per electron
Plane distance cancelling gain: 0.935 nm
Largest distance for balance: 0.234 nm
Bound-state decay length: 0.784 nm
Donor density: 1.0e+19 cm^-3
Depletion width per side at n0: 22.94 nm
Band bending needed at n0: 4.91 V
Best density with donors: 9.261e+12 cm^-2
Largest gain with donors: 1.98 mJ/m^2
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Reservoir density: 1.0e+17 cm^-3
Band-edge density Nc: 1.675e+19 cm^-3
Fermi level below band edge: 0.1324 eV
Fermi level above fault-band bottom: 0.0676 eV
gamma / reduced gain: 1.357e+14 cm^-2
Thermal fault-band density: 3.477e+13 cm^-2
Thermal free-energy gain: 2.68 mJ/m^2
```
